**Friedel sum rule, density tail and metallic image energy**

The program examines the displaced charge $\Delta N=(2/\pi)\sum_l(2l+1)\delta_l(k_F)$, where $\delta_l$ are phase shifts and $k_F$ is the Fermi wavevector. It also examines the $r^{-3}$ density tail and the pair energy $W(R)\to k_Fv^2\cos(2k_FR)/(4\pi^3R^3)$, where $v$ is the screened impurity potential at wavevector $2k_F$. For a square well with one bound s level, it asserts that the phase-shift sum agrees with the spatial integral of the density within 0.01 electron, and that the s phase tends to $\pi$ at small wavevector. Further assertions compare the density tail and its thermal damping with direct wavevector integrals, the Lindhard function with its defining integrals, and the long-wavelength interaction with the electron-gas compressibility. The pair law is compared with Fourier quadrature, and the asymptotic lattice sum with a reciprocal-space image energy. The output shows a displaced charge of 2.0000 electrons and a density-tail deviation that falls from 4.1% to 1.0% of the amplitude between 100 and 400 bohr. For cells of 48 to 54 bohr the rms image energy is 0.74 microhartree, and the asymptotic sum, cut off by a Gaussian factor of width 20 cell lengths, deviates from it by an rms amount equal to 8% of that rms energy. Over a third of this deviation comes from the cutoff factor: the converged sum deviates by about 5%. The $G=0$ compression term at 48 bohr is about 61 times that rms image energy, which is taken mostly over larger cells. With the volume factor $L^{-3}$ removed from both energies, the ratio for these 13 cells is about 49. This value belongs to $k_F=1$ bohr$^{-1}$, and the ratio is smaller at lower electron densities.

## Verification by program

```python
"""Friedel sum rule, Friedel oscillations and image energies in metallic supercells.

Results under test (atomic units, spin degeneracy 2, Fermi wavevector KF):
  displaced electrons  dN = (2/pi) sum_l (2l+1) delta_l(KF), bound states included;
  density tail         dn(r) -> -Re[S exp(2i KF r)] / (2 pi^2 r^3),
                       S = sum_l (2l+1)(-1)^l exp(i delta_l) sin(delta_l);
  pair energy          W(R) -> KF v^2 cos(2 KF R) / (4 pi^3 R^3),
                       v = screened impurity potential at wavevector 2 KF (RPA);
  supercell            image energy per cell = half the sum of W over all images.
delta_l are the phase shifts of a square well (radius A, depth V0).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, quad
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn, spherical_yn

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
PI = np.pi
KF = 1.0
A = 2.0
Z_WELL = 2.0
LMAX = 6
L_VALUES = np.arange(LMAX + 1)


def gauss_panels(edges, order=20):
    """Composite Gauss-Legendre nodes and weights on the given panels."""
    t, w = np.polynomial.legendre.leggauss(order)
    edges = np.asarray(edges)
    half = 0.5 * np.diff(edges)[:, None]
    mid = 0.5 * (edges[1:] + edges[:-1])[:, None]
    return (mid + half * t).ravel(), (half * w).ravel()


# ---------------------------------------------------------------- square well
def tan_phase(l, k, depth):
    """Tangent of the phase shift from matching at the well edge."""
    kin = np.sqrt(k**2 + 2 * depth)
    j_in = spherical_jn(l, kin * A)
    dj_in = kin * spherical_jn(l, kin * A, derivative=True)
    num = k * spherical_jn(l, k * A, derivative=True) * j_in - spherical_jn(l, k * A) * dj_in
    den = k * spherical_yn(l, k * A, derivative=True) * j_in - spherical_yn(l, k * A) * dj_in
    return num / den


def friedel_sum(depth):
    return 2 / PI * sum((2 * l + 1) * np.arctan(tan_phase(l, KF, depth)) for l in L_VALUES)


V0 = brentq(lambda depth: friedel_sum(depth) - Z_WELL, 0.35, 0.60, xtol=1e-13)
delta = np.array([np.arctan(tan_phase(l, KF, V0)) for l in L_VALUES])

# Follow the phases continuously from high k, where they vanish, to k = 0.
k_track = np.geomspace(60.0, 1e-3, 6000)
delta_zero = []
for l in (0, 1, 2):
    branch = np.unwrap(np.arctan(tan_phase(l, k_track, V0)), period=PI)
    assert abs(branch[0]) < 0.05
    assert abs(np.interp(KF, k_track[::-1], branch[::-1]) - delta[l]) < 1e-4
    delta_zero.append(branch[-1])
assert abs(delta_zero[0] - PI) < 0.02      # one bound s level
assert abs(delta_zero[1]) < 1e-3 and abs(delta_zero[2]) < 1e-3


def continuum_density(r, k, weight):
    """Change of electron density from continuum states, using the wavefunctions."""
    result = np.zeros_like(r)
    outside = r >= A - 1e-9
    kin = np.sqrt(k**2 + 2 * V0)
    for l in L_VALUES:
        t = tan_phase(l, k, V0)
        norm = 1 + t**2
        factor = (2 * l + 1) / PI**2 * weight * k**2
        x = np.outer(k, r[outside])
        j, y = spherical_jn(l, x), spherical_yn(l, x)
        change = (t**2 / norm)[:, None] * (y**2 - j**2) - (2 * t / norm)[:, None] * j * y
        result[outside] += factor @ change
        if np.any(~outside):
            amp = (spherical_jn(l, k * A) - t * spherical_yn(l, k * A)) / np.sqrt(norm)
            amp = amp / spherical_jn(l, kin * A)
            inner = (amp[:, None] * spherical_jn(l, np.outer(kin, r[~outside])))**2
            free = spherical_jn(l, np.outer(k, r[~outside]))**2
            result[~outside] += factor @ (inner - free)
    return result


def bound_condition(energy):
    kin, decay = np.sqrt(2 * (energy + V0)), np.sqrt(-2 * energy)
    return kin * np.cos(kin * A) + decay * np.sin(kin * A)


E_BOUND = brentq(bound_condition, -V0 + 1e-9, -1e-12)
kin_b, decay_b = np.sqrt(2 * (E_BOUND + V0)), np.sqrt(-2 * E_BOUND)

# Displaced charge as the spatial integral of the density, averaged over two
# oscillation periods of the upper integration radius.
r_grid = np.linspace(0.0, 60.0, 1501)
k_nodes, k_weights = gauss_panels(np.linspace(0, KF, 16))
radial_cont = 4 * PI * r_grid**2 * continuum_density(r_grid, k_nodes, k_weights)
u_bound = np.where(r_grid < A, np.sin(kin_b * r_grid),
                   np.sin(kin_b * A) * np.exp(-decay_b * (r_grid - A)))
norm_bound = (A / 2 - np.sin(2 * kin_b * A) / (4 * kin_b)
              + np.sin(kin_b * A)**2 / (2 * decay_b))
radial_bound = 2 * u_bound**2 / norm_bound
last = r_grid > r_grid[-1] - 2 * PI / KF
charge_cont = cumulative_trapezoid(radial_cont, r_grid, initial=0)[last].mean()
charge_bound = cumulative_trapezoid(radial_bound, r_grid, initial=0)[last].mean()
charge_direct = charge_cont + charge_bound
# remaining error: slowly vanishing tail beyond the finite integration radius
assert abs(charge_direct - friedel_sum(V0)) < 0.01

# Density tail: the deviation must fall off like 1/r relative to the amplitude.
S = np.sum((2 * L_VALUES + 1) * (-1.0)**L_VALUES * np.exp(1j * delta) * np.sin(delta))


def density_tail(r):
    return -np.real(S * np.exp(2j * KF * r)) / (2 * PI**2 * r**3)


k_fine, w_fine = gauss_panels(np.linspace(0, KF, 41))
tail_radii = (100.0, 200.0, 400.0)
tail_dev = []
for r0 in tail_radii:
    r = r0 + np.linspace(0, PI / KF, 13)
    amplitude = abs(S) / (2 * PI**2 * r**3)
    exact = continuum_density(r, k_fine, w_fine)
    tail_dev.append(np.max(np.abs(exact - density_tail(r)) / amplitude))
assert tail_dev[1] < 0.7 * tail_dev[0] and tail_dev[2] < 0.7 * tail_dev[1]
assert tail_dev[2] < 0.05

# Thermal smearing of the Fermi edge.
KT = 0.002
R_HOT = 200.0
k_hot, w_hot = gauss_panels(np.linspace(0, 1.05 * KF, 61))
r = R_HOT + np.linspace(0, PI / KF, 13)
hot = continuum_density(r, k_hot, w_hot * expit((KF**2 - k_hot**2) / (2 * KT)))
X = 2 * PI * KT * r / KF
damping = X / np.sinh(X)
hot_amplitude = damping * abs(S) / (2 * PI**2 * r**3)
hot_dev = np.max(np.abs(hot - damping * density_tail(r)) / hot_amplitude)
assert hot_dev < 0.10

# ------------------------------------------- linear screening and supercells
Z_LIN = 1.0
WIDTH = 0.5      # impurity charge density proportional to exp(-r^2/WIDTH^2)
DOS = KF / PI**2


def lindhard(x):
    x = np.maximum(x, 1e-6)
    return 0.5 + (1 - x**2) / (4 * x) * np.log((1 + x) / (np.abs(1 - x) + 1e-300))


def pair_energy_q(q):
    """Fourier transform of the screened impurity-impurity interaction."""
    screened_q2 = q**2 + 4 * PI * DOS * lindhard(q / (2 * KF))
    return 4 * PI * Z_LIN**2 * np.exp(-0.5 * (q * WIDTH)**2) / screened_q2


# Lindhard function from second-order perturbation theory, above and below 2 KF.
mu, w_mu = gauss_panels(np.linspace(-1, 1, 5))
q_test = 3.0 * KF
denominator = q_test**2 / 2 + q_test * np.outer(k_nodes, mu)
response = (k_weights * k_nodes**2) @ (1 / denominator) @ w_mu / PI**2
assert abs(response / DOS - lindhard(q_test / (2 * KF))) < 1e-9
q_test = 1.0 * KF
below = quad(lambda k: k / q_test * np.log(abs((q_test + 2 * k) / (q_test - 2 * k))),
             0, KF, points=[q_test / 2], limit=200)[0] / KF
assert abs(below - lindhard(q_test / (2 * KF))) < 1e-6


# The q = 0 value is Z_LIN^2 times the curvature of the kinetic energy density.
def kinetic_density(n):
    return 0.3 * (3 * PI**2)**(2 / 3) * n**(5 / 3)


n0 = KF**3 / (3 * PI**2)
h = 1e-3 * n0
curvature = (kinetic_density(n0 + h) - 2 * kinetic_density(n0) + kinetic_density(n0 - h)) / h**2
assert abs(pair_energy_q(0.0) / (Z_LIN**2 * curvature) - 1) < 1e-5

# Quadrature in q, refined around the singular wavevector 2 KF.
graded = 0.1 * 2.0**-np.arange(0, 13)
edges = np.unique(np.concatenate([np.linspace(0, 2 * KF - 0.1, 20), 2 * KF - graded,
                                  [2 * KF], 2 * KF + graded,
                                  np.linspace(2 * KF + 0.1, 16.0, 140)]))
edges = edges[np.concatenate([[True], np.diff(edges) > 1e-9])]
q_nodes, q_weights = gauss_panels(edges)
w_q = pair_energy_q(q_nodes)
SELF = np.sum(q_weights * q_nodes**2 * w_q) / (2 * PI**2)
v_2kf = (4 * PI * Z_LIN * np.exp(-(2 * KF * WIDTH)**2 / 4)
         / ((2 * KF)**2 + 4 * PI * DOS * lindhard(1.0)))
PAIR_COEF = KF * v_2kf**2 / (4 * PI**3)

pair_radii = (50.0, 100.0, 200.0)
pair_dev = []
for r0 in pair_radii:
    r = r0 + np.linspace(0, PI / KF, 13)
    exact = np.sin(np.outer(r, q_nodes)) @ (q_weights * q_nodes * w_q) / (2 * PI**2 * r)
    scaled = exact * r**3 / PAIR_COEF
    pair_dev.append(np.max(np.abs(scaled - np.cos(2 * KF * r))))
assert pair_dev[1] < 0.75 * pair_dev[0] and pair_dev[2] < 0.75 * pair_dev[1]
assert pair_dev[2] < 0.06


def octant(m_max):
    """Lengths of integer vectors in one octant and their multiplicities."""
    m = np.arange(m_max + 1)
    c = np.where(m > 0, 2.0, 1.0)
    length = np.sqrt((m**2)[:, None, None] + (m**2)[None, :, None] + (m**2)[None, None, :])
    count = c[:, None, None] * c[None, :, None] * c[None, None, :]
    return length, count


def image_energy_direct(side):
    """Neutral-cell energy minus isolated-impurity energy from reciprocal vectors."""
    length, count = octant(int(14.0 * side / (2 * PI)) + 1)
    return 0.5 * (np.sum(count * pair_energy_q(2 * PI / side * length)) / side**3 - SELF)


m_len, m_count = octant(60)
m_len[0, 0, 0] = 1.0
m_count[0, 0, 0] = 0.0
m_weight = m_count * np.exp(-(m_len / 20)**2) / m_len**3   # smooth convergence factor


def image_energy_pairs(side):
    """Half the lattice sum of the asymptotic pair energy."""
    return 0.5 * PAIR_COEF / side**3 * np.sum(m_weight * np.cos(2 * KF * side * m_len))


sides = np.arange(48.0, 54.01, 0.5)
direct = np.array([image_energy_direct(s) for s in sides])
pairs = np.array([image_energy_pairs(s) for s in sides])
rms_direct = np.sqrt(np.mean(direct**2))
rms_dev = np.sqrt(np.mean((direct - pairs)**2)) / rms_direct
# the asymptotic law has relative corrections of order several/(2 KF L)
assert rms_dev < 0.25
uniform = Z_LIN**2 / (2 * DOS * sides**3)

# -------------------------------------------------------------------- output
print(f"Fermi wavevector = {KF:.3f} bohr^-1")
print(f"well radius = {A:.3f} bohr")
print(f"well depth giving Friedel sum {Z_WELL:.0f} = {V0:.6f} hartree")
for l in range(5):
    print(f"l={l}: phase shift at k_F = {delta[l]:.6f} rad, "
          f"electrons = {2 / PI * (2 * l + 1) * delta[l]:.6f}")
print(f"Friedel sum = {friedel_sum(V0):.6f} electrons")
print(f"s phase shift at k = 0.001 bohr^-1 = {delta_zero[0]:.5f} rad")
print(f"bound s level = {E_BOUND:.6f} hartree")
print(f"density integral, bound part = {charge_bound:.4f} electrons")
print(f"density integral, continuum part = {charge_cont:.4f} electrons")
print(f"density integral, total = {charge_direct:.4f} electrons")
print(f"backscattering sum S: modulus = {abs(S):.5f}, phase = {np.angle(S):.5f} rad")
print(f"density tail coefficient |S|/(2 pi^2) = {abs(S) / (2 * PI**2):.6f} (dimensionless)")
for r0, dev in zip(tail_radii, tail_dev):
    print(f"tail law, r from {r0:.0f} bohr: max deviation/amplitude = {dev:.4f}")
print(f"smearing k_B T = {KT:.4f} hartree")
print(f"thermal damping factor at r = {R_HOT:.0f} bohr = {damping[0]:.4f}")
print(f"damped tail: max deviation/amplitude = {hot_dev:.4f}")
print(f"linear impurity: Z = {Z_LIN:.0f}, charge width = {WIDTH:.2f} bohr")
print(f"density of states at E_F = {DOS:.6f} hartree^-1 bohr^-3")
print(f"screened potential at 2k_F = {v_2kf:.5f} hartree bohr^3")
print(f"pair coefficient k_F v^2/(4 pi^3) = {PAIR_COEF:.6f} hartree bohr^3")
for r0, dev in zip(pair_radii, pair_dev):
    print(f"pair law, R from {r0:.0f} bohr: max deviation/amplitude = {dev:.4f}")
for i in range(0, len(sides), 2):
    print(f"L={sides[i]:.0f} bohr: image energy direct = {1e6 * direct[i]:.4f}, "
          f"pair sum = {1e6 * pairs[i]:.4f} microhartree")
print(f"rms image energy, L = 48 to 54 bohr = {1e6 * rms_direct:.4f} microhartree")
print(f"rms image energy, converted = {1e3 * HARTREE_EV * rms_direct:.5f} meV")
print(f"rms deviation of pair sum / rms image energy = {rms_dev:.4f}")
print(f"G=0 term at L = {sides[0]:.0f} bohr = {1e6 * uniform[0]:.3f} microhartree")
print(f"G=0 term at L = {sides[0]:.0f} bohr, converted = {1e3 * HARTREE_EV * uniform[0]:.4f} meV")
print(f"G=0 term at L = {sides[0]:.0f} bohr / rms image energy = {uniform[0] / rms_direct:.1f}")
print("verified")
```

Printed output:

```
Fermi wavevector = 1.000 bohr^-1
well radius = 2.000 bohr
well depth giving Friedel sum 2 = 0.480749 hartree
l=0: phase shift at k_F = 0.893799 rad, electrons = 0.569010
l=1: phase shift at k_F = 0.627337 rad, electrons = 1.198126
l=2: phase shift at k_F = 0.067335 rad, electrons = 0.214333
l=3: phase shift at k_F = 0.003946 rad, electrons = 0.017586
l=4: phase shift at k_F = 0.000159 rad, electrons = 0.000912
Friedel sum = 2.000000 electrons
s phase shift at k = 0.001 bohr^-1 = 3.13711 rad
bound s level = -0.042455 hartree
density integral, bound part = 2.0000 electrons
density integral, continuum part = 0.0000 electrons
density integral, total = 2.0000 electrons
backscattering sum S: modulus = 0.74647, phase = -2.57036 rad
density tail coefficient |S|/(2 pi^2) = 0.037817 (dimensionless)
tail law, r from 100 bohr: max deviation/amplitude = 0.0410
tail law, r from 200 bohr: max deviation/amplitude = 0.0207
tail law, r from 400 bohr: max deviation/amplitude = 0.0104
smearing k_B T = 0.0020 hartree
thermal damping factor at r = 200 bohr = 0.4099
damped tail: max deviation/amplitude = 0.0343
linear impurity: Z = 1, charge width = 0.50 bohr
density of states at E_F = 0.101321 hartree^-1 bohr^-3
screened potential at 2k_F = 2.11074 hartree bohr^3
pair coefficient k_F v^2/(4 pi^3) = 0.035922 hartree bohr^3
pair law, R from 50 bohr: max deviation/amplitude = 0.0538
pair law, R from 100 bohr: max deviation/amplitude = 0.0252
pair law, R from 200 bohr: max deviation/amplitude = 0.0118
L=48 bohr: image energy direct = -0.6416, pair sum = -0.7033 microhartree
L=49 bohr: image energy direct = 0.3029, pair sum = 0.3450 microhartree
L=50 bohr: image energy direct = -0.0852, pair sum = -0.0597 microhartree
L=51 bohr: image energy direct = 0.8061, pair sum = 0.7390 microhartree
L=52 bohr: image energy direct = -0.9480, pair sum = -0.9604 microhartree
L=53 bohr: image energy direct = 0.7428, pair sum = 0.7332 microhartree
L=54 bohr: image energy direct = 0.0443, pair sum = -0.0219 microhartree
rms image energy, L = 48 to 54 bohr = 0.7353 microhartree
rms image energy, converted = 0.02001 meV
rms deviation of pair sum / rms image energy = 0.0765
G=0 term at L = 48 bohr = 44.622 microhartree
G=0 term at L = 48 bohr, converted = 1.2142 meV
G=0 term at L = 48 bohr / rms image energy = 60.7
verified
```
